**Random sequential adsorption of equal disks: the late-time law**

The program studies \(\theta_J-\theta\simeq B\tau^{-1/2}\), where \(\theta\) is the coverage, \(\theta_J\) its jamming value and \(\tau=kd^2t\), for disk diameter \(d\) and \(k\) attempts per area and time. The predicted prefactor is \(B=(\pi/4)(\sqrt\pi/2)\,g_0\langle c^{-1/2}\rangle\), with \(g_0\) the density, at vanishing size, of targets that each end up holding a disk and \(c\) the shape factor of a target. It simulates one system to complete jamming and asserts that no free area or overlap remains. Further assertions cover the target area, the exponential waiting times, the nearly flat density of small sizes, the free area at \(\tau=30\), and the agreement of the predicted and simulated \(B\) within 20 per cent. The output gives 0.308 and 0.307 for these two values, which is closer than their uncertainty of roughly 10 per cent warrants. The exponent fitted beyond \(\tau=100\) is \(0.459\pm0.011\), below 1/2 but inside the asserted margin, which allows for finite-time corrections. For the example of 100 nm beads, the program also prints the times to approach jamming and the sizes of several neglected effects.

## Verification by program

```python
"""Random sequential adsorption of equal disks on a smooth plane.

Result under test: jamming coverage minus coverage = B * tau**(-1/2) at late time.
Lengths are in disk diameters d; tau = k d^2 t, k = attempts per area and time.
A target is a small free region between three earlier disks. Its size h is the
circumradius of the three centres minus 1; its area tends to c h^2, where c is
the sum of the tangents of the angles of the triangle of centres.
g0 = number of targets per area and per unit h as h -> 0, counting only
targets that each end up holding a disk.
Prediction: B = (pi/4) (sqrt(pi)/2) g0 <c^(-1/2)>.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.spatial import cKDTree

rng = np.random.default_rng(20240)
CELL = 0.7                 # cell diagonal is below 1: at most one disk per cell
NC = 320
BOX = NC * CELL
AREA = BOX**2
W = NC + 4                 # two layers of periodic image cells on each side
OFFSETS = sorted(itertools.product(range(-2, 3), repeat=2),
                 key=lambda o: o[0]**2 + o[1]**2)


def empty_grid():
    return np.full((W, W), 1e9), np.full((W, W), 1e9)


def images(i):
    out = [(i + 2, 0.0)]
    if i < 2:
        out.append((i + NC + 2, BOX))
    if i >= NC - 2:
        out.append((i - NC + 2, -BOX))
    return out


def place(grid, x, y):
    i, j = min(int(x / CELL), NC - 1), min(int(y / CELL), NC - 1)
    for a, sx in images(i):
        for b, sy in images(j):
            grid[0][a, b] = x + sx
            grid[1][a, b] = y + sy


def not_covered(grid, x, y, half=0.0):
    """Indices of squares (half side 'half') not inside one exclusion circle."""
    gx, gy = grid[0].ravel(), grid[1].ravel()
    i = np.minimum((x / CELL).astype(np.int64), NC - 1)
    j = np.minimum((y / CELL).astype(np.int64), NC - 1)
    flat = (i + 2) * W + j + 2
    alive = np.arange(x.size)
    for a, b in OFFSETS:
        f = flat + a * W + b
        dx = np.abs(x - gx[f]) + half
        dy = np.abs(y - gy[f]) + half
        keep = dx * dx + dy * dy >= 1.0
        x, y, flat, alive = x[keep], y[keep], flat[keep], alive[keep]
    return alive


def simulate():
    """Exact kinetics: attempts are drawn only where free area may remain."""
    grid = empty_grid()
    ix, iy = [q.ravel() for q in np.meshgrid(np.arange(NC), np.arange(NC))]
    side, tau, level = CELL, 0.0, 0
    pos, when = [], []
    while ix.size:
        for _ in range(8 if level == 0 else 2):
            m = ix.size // 4 if level == 0 else ix.size
            pick = rng.integers(ix.size, size=m)
            x = (ix[pick] + rng.random(m)) * side
            y = (iy[pick] + rng.random(m)) * side
            gaps = rng.exponential(1.0 / (ix.size * side**2), m)
            times = tau + np.cumsum(gaps)
            tau = times[-1]
            for q in not_covered(grid, x, y):
                i = min(int(x[q] / CELL), NC - 1)
                j = min(int(y[q] / CELL), NC - 1)
                dx = grid[0][i:i + 5, j:j + 5] - x[q]
                dy = grid[1][i:i + 5, j:j + 5] - y[q]
                if (dx * dx + dy * dy).min() >= 1.0:
                    place(grid, x[q], y[q])
                    pos.append((x[q], y[q]))
                    when.append(times[q])
        level += 1
        assert level < 40, "jamming not reached"
        side /= 2
        ix = np.concatenate([2 * ix, 2 * ix + 1, 2 * ix, 2 * ix + 1])
        iy = np.concatenate([2 * iy, 2 * iy, 2 * iy + 1, 2 * iy + 1])
        keep = not_covered(grid, (ix + 0.5) * side, (iy + 0.5) * side, side / 2)
        ix, iy = ix[keep], iy[keep]
    return grid, np.array(pos), np.array(when)


def cross(a, b):
    return a[..., 0] * b[..., 1] - a[..., 1] * b[..., 0]


def circumcentres(r0, r1, r2):
    b, c = r1 - r0, r2 - r0
    b2, c2 = (b**2).sum(-1), (c**2).sum(-1)
    det = 2 * cross(b, c)
    u = np.stack([c[..., 1] * b2 - b[..., 1] * c2,
                  b[..., 0] * c2 - c[..., 0] * b2], -1) / det[..., None]
    return r0 + u, np.sqrt((u**2).sum(-1))


def shape_factor(r0, r1, r2):
    """Sum of tangents of the angles, and whether the triangle is acute."""
    s = [((p - q)**2).sum(-1) for p, q in ((r1, r2), (r2, r0), (r0, r1))]
    four_area = 2 * np.abs(cross(r1 - r0, r2 - r0))
    den = [s[1] + s[2] - s[0], s[2] + s[0] - s[1], s[0] + s[1] - s[2]]
    acute = (den[0] > 0) & (den[1] > 0) & (den[2] > 0)
    return sum(four_area / d for d in den), acute


def arc_target(r, q, rho):
    """Corners and exact area of a closed three-arc target (None if open)."""
    corners = []
    for i, j in ((0, 1), (1, 2), (2, 0)):
        quarter = ((r[i] - r[j])**2).sum() / 4
        if quarter >= 1:
            return None
        mid = (r[i] + r[j]) / 2
        corners.append(mid + (q - mid) * np.sqrt((1 - quarter) / (rho**2 - quarter)))
    v = np.array(corners)
    area = abs(cross(v[1] - v[0], v[2] - v[0])) / 2
    for i in range(3):
        chord = np.sqrt(((v[i] - v[i - 1])**2).sum())
        angle = 2 * np.arcsin(chord / 2)
        area -= (angle - np.sin(angle)) / 2
    return v, area


# ---- geometry of one target, checked by counting grid points ----
def sample_triangle(h):
    ang = np.radians([0.0, 110.0, 230.0])      # triangle angles 55, 60, 65 degrees
    return (1 + h) * np.stack([np.cos(ang), np.sin(ang)], 1)


tri = sample_triangle(0.05)
_, area_arc = arc_target(tri, np.zeros(2), 1.05)
line = (np.arange(1500) + 0.5) / 1500 * 0.6 - 0.3
gx, gy = np.meshgrid(line, line)
free = np.ones(gx.shape, bool)
for p in tri:
    free &= (gx - p[0])**2 + (gy - p[1])**2 >= 1
area_grid = free.sum() * (0.6 / 1500)**2
assert abs(area_grid / area_arc - 1) < 0.01
area_ratio = []
for h in (0.05, 0.01, 0.001):
    r = sample_triangle(h)
    c_sample, _ = shape_factor(*r)
    area_ratio.append(arc_target(r, np.zeros(2), 1 + h)[1] / (c_sample * h**2))
assert abs(area_ratio[2] - 1) < 0.01
assert abs(area_ratio[0] - 1) > abs(area_ratio[1] - 1) > abs(area_ratio[2] - 1)

# ---- simulation to complete jamming ----
grid, pos, when = simulate()
n_jam = len(when)
theta_jam = np.pi / 4 * n_jam / AREA
tree = cKDTree(pos, boxsize=BOX)
closest = tree.query(pos, k=2)[0][:, 1].min()
assert closest > 1 - 1e-10
probes = rng.random((2, 2000000)) * BOX
assert not_covered(grid, probes[0], probes[1]).size == 0


def left(tau):
    return int((when > tau).sum())


def deficit(tau):
    return np.pi / 4 * left(tau) / AREA


# exponent from the tail of filling times (maximum likelihood for a power law)
tail = []
for start in (30.0, 100.0, 300.0):
    late = when[when > start]
    alpha = late.size / np.log(late / start).sum()
    tail.append((start, late.size, alpha, alpha / np.sqrt(late.size)))
# 0.03 allows for the corrections to the leading law at finite time
assert abs(tail[1][2] - 0.5) < 4 * tail[1][3] + 0.03

# free area of the configuration frozen at tau = 30, by random probes
TAU_S = 30.0
frozen = empty_grid()
for p in pos[when <= TAU_S]:
    place(frozen, p[0], p[1])
phi = not_covered(frozen, probes[0], probes[1]).size / probes.shape[1]
rate_ratio = phi * TAU_S / (left(TAU_S) / AREA)
assert abs(rate_ratio - 0.5) < 0.08

# ---- reconstruct, where possible, the target that held each late disk ----
triples = {n: np.array(list(itertools.combinations(range(n), 3)))
           for n in range(3, 16)}
late_ids = np.nonzero(when > TAU_S)[0]
near = tree.query_ball_point(pos[late_ids], 1.6)
sizes, shapes, scaled_waits = [], [], []
for i, group in zip(late_ids, near):
    ids = np.array([j for j in group if j < i])
    if ids.size < 3:
        continue
    rel = pos[ids] - pos[i]
    rel -= BOX * np.round(rel / BOX)
    t = triples[ids.size]
    r0, r1, r2 = rel[t[:, 0]], rel[t[:, 1]], rel[t[:, 2]]
    q, rho = circumcentres(r0, r1, r2)
    c, acute = shape_factor(r0, r1, r2)
    gap = np.sqrt(((q[:, None, :] - rel[None])**2).sum(-1)).min(1)
    dist = np.sqrt((q**2).sum(-1))
    good = acute & (rho > 1) & (gap > rho - 1e-9) & (dist < 0.5)
    if not good.any():
        continue
    b = np.argmin(np.where(good, dist, 9.0))
    sizes.append(rho[b] - 1)
    shapes.append(c[b])
    if rho[b] > 1.1:
        continue
    closed = arc_target(rel[t[b]], q[b], rho[b])
    if closed is None:
        continue
    v, area = closed
    turn = [cross(v[m], v[(m + 1) % 3]) for m in range(3)]
    inside = min(turn) > 0 or max(turn) < 0
    others = np.delete(rel, t[b], axis=0)
    cut = (((v[:, None, :] - others[None])**2).sum(-1) < 1).any()
    if inside and not cut:
        birth = max(TAU_S, when[ids[t[b]]].max())
        scaled_waits.append(area * (when[i] - birth))
sizes, shapes = np.array(sizes), np.array(shapes)
scaled_waits = np.array(scaled_waits)

# waiting time times exact area must be exponential with mean 1
# (0.05 allows for targets removed by a disk in a neighbouring target)
n_wait = scaled_waits.size
mean_wait = scaled_waits.mean()
above_one = (scaled_waits > 1).mean()
assert n_wait > 300
assert abs(mean_wait - 1) < 4 / np.sqrt(n_wait) + 0.05
assert abs(above_one - np.exp(-1)) < 2 / np.sqrt(n_wait) + 0.03

# density of target sizes is flat near zero
H0 = 0.02
small = sizes < H0
low, high = int((sizes < H0 / 2).sum()), int((small & (sizes >= H0 / 2)).sum())
assert abs(low - high) < 4 * np.sqrt(low + high)
g0 = small.sum() / (H0 * AREA)
inv_root_c = (shapes[small]**-0.5).mean()
assert shapes.min() >= 3 * np.sqrt(3) - 1e-6
B_pred = np.pi / 4 * np.sqrt(np.pi) / 2 * g0 * inv_root_c
taus = np.geomspace(100, 3000, 12)
B_sim = np.mean([deficit(s) * np.sqrt(s) for s in taus])
# counting noise is several per cent; finite-size targets add a similar amount
assert abs(B_pred / B_sim - 1) < 0.2

# ---- example: polymer beads attaching slowly to a GaAs wafer (rough inputs) ----
d = 100e-9                 # bead diameter, m
T = 298.0                  # K
eta = 0.9e-3               # viscosity of water, Pa s
conc = 1e18                # beads per m^3
K_att = 1e-6               # attachment velocity, m/s
layer = 10e-6              # stagnant liquid layer, m
depth = 5e-3               # liquid depth, m
scatter = 0.02 * d         # spread of bead diameters, m
salt = 100.0               # mol/m^3 of 1:1 salt
eps_r = 78.5               # relative permittivity of water
contact = 50.0             # bead-bead repulsion at contact, in kT
surface_cell = 0.565e-9 / np.sqrt(2)   # GaAs(001) surface cell side, m
kT = const.k * T
D = kT / (3 * np.pi * eta * d)
debye = np.sqrt(eps_r * const.epsilon_0 * kT
                / (2 * const.N_A * const.e**2 * salt))
k = K_att * conc
unit_time = 1 / (k * d**2)
dens_jam = theta_jam / (np.pi * d**2 / 4)
barrier = kT * np.log(D / (K_att * debye)) / const.e
c_eff = inv_root_c**-2


def end_time(length):
    """Time by which a target of size 'length' has had one attempt on average."""
    return (d / length)**2 / c_eff * unit_time


reach = []
for f in (0.95, 0.97, 0.99):
    law = (B_sim / ((1 - f) * theta_jam))**2 * unit_time
    direct = when[int(np.ceil(f * n_jam)) - 1] * unit_time
    reach.append((f, law, direct))
assert abs(reach[1][1] / reach[1][2] - 1) < 0.25

supply_delay = dens_jam * layer / (D * conc)
# resistance of the channel above a target relative to that of attachment,
# with the bulk diffusivity; drag near the wafer makes it about ten times larger
h_ch = scatter
channel = quad(lambda z: (h_ch / (h_ch + d - np.sqrt(d**2 - (z * d)**2)))**2,
               0, 1, points=[0.1, 0.3])[0] * d * K_att / D
channel_formula = K_att * np.pi * np.sqrt(2 * d * h_ch) / (4 * D)
assert abs(channel / channel_formula - 1) < 0.05
used_up = dens_jam / (conc * depth)
grown = 1 + debye * np.log(contact) / d
mobility = scatter**2 / reach[1][2]

print(f"box side {BOX:.1f} d, disks at jamming {n_jam}")
print(f"jamming coverage {theta_jam:.4f}")
print(f"closest pair of centres {closest:.6f} d")
print(f"sample target h=0.05 d: area by arcs {area_arc:.5f}, by grid {area_grid:.5f} d^2")
print(f"sample shape factor c {c_sample:.4f}")
for h, ratio in zip((0.05, 0.01, 0.001), area_ratio):
    print(f"exact area / (c h^2) at h={h} d: {ratio:.4f}")
for s in (10, 100, 1000):
    print(f"tau={s}: disks missing {left(s)}, coverage deficit {deficit(s):.5f}")
for start, num, alpha, err in tail:
    print(f"tail tau>{start:.0f}: {num} disks, exponent {alpha:.3f} +- {err:.3f}")
print(f"free area fraction at tau=30: {phi:.3e}")
print(f"phi*tau/(missing disks per d^2) at tau=30: {rate_ratio:.3f}")
print(f"reconstructed closed targets {n_wait}")
print(f"mean of area*wait {mean_wait:.3f} (exponential law: 1)")
print(f"share with area*wait>1: {above_one:.3f} (law: {np.exp(-1):.3f})")
print(f"targets with h<0.01 d: {low}; with 0.01 d<h<0.02 d: {high}")
print(f"g0 {g0:.3f} d^-3, mean c^(-1/2) {inv_root_c:.4f}")
print(f"B from targets {B_pred:.4f}, B from simulated deficit {B_sim:.4f}")
print(f"bead diameter {d*1e9:.0f} nm, temperature {T:.0f} K, kT {kT/const.e:.4f} eV")
print(f"bead concentration {conc*1e-6:.1e} cm^-3, viscosity {eta*1e3:.1f} mPa s")
print(f"attachment velocity {K_att*1e9:.0f} nm/s, bead diffusivity {D*1e4:.2e} cm^2/s")
print(f"attachment barrier implied, rough {barrier:.2f} eV")
print(f"attempt rate k {k*1e-4:.1e} cm^-2 s^-1, time unit {unit_time:.0f} s")
print(f"jammed bead density {dens_jam*1e-4:.3e} cm^-2")
for f, law, direct in reach:
    print(f"time to {100*f:.0f}% of jamming: law {law:.3g} s, simulation {direct:.3g} s")
print(f"size scatter {scatter*1e9:.1f} nm: targets of this size fill near {end_time(scatter):.2g} s")
print(f"screening length {debye*1e9:.2f} nm: targets of this size fill near {end_time(debye):.2g} s")
print(f"GaAs surface cell {surface_cell*1e9:.2f} nm: targets of this size fill near {end_time(surface_cell):.2g} s")
print(f"stagnant layer {layer*1e6:.0f} um: total supply delay {supply_delay:.0f} s")
print(f"channel / attachment resistance, drag near wafer ignored, at h={h_ch*1e9:.0f} nm: {channel:.2e}")
print(f"beads used up from {depth*1e3:.0f} mm of liquid: {100*used_up:.2f} %")
print(f"repulsion {contact:.0f} kT at contact: exclusion distance x {grown:.3f}, "
      f"density x {grown**-2:.3f}")
print(f"lateral diffusivity must stay below {mobility*1e18:.1e} nm^2/s")
print("checks complete")
```

Running it gives:

```
box side 224.0 d, disks at jamming 35059
jamming coverage 0.5488
closest pair of centres 1.000001 d
sample target h=0.05 d: area by arcs 0.01415, by grid 0.01414 d^2
sample shape factor c 5.3047
exact area / (c h^2) at h=0.05 d: 1.0666
exact area / (c h^2) at h=0.01 d: 1.0116
exact area / (c h^2) at h=0.001 d: 1.0011
tau=10: disks missing 5207, coverage deficit 0.08150
tau=100: disks missing 1806, coverage deficit 0.02827
tau=1000: disks missing 634, coverage deficit 0.00992
tail tau>30: 3169 disks, exponent 0.462 +- 0.008
tail tau>100: 1806 disks, exponent 0.459 +- 0.011
tail tau>300: 1112 disks, exponent 0.473 +- 0.014
free area fraction at tau=30: 9.605e-04
phi*tau/(missing disks per d^2) at tau=30: 0.456
reconstructed closed targets 1624
mean of area*wait 0.974 (exponential law: 1)
share with area*wait>1: 0.350 (law: 0.368)
targets with h<0.01 d: 632; with 0.01 d<h<0.02 d: 570
g0 1.198 d^-3, mean c^(-1/2) 0.3691
B from targets 0.3077, B from simulated deficit 0.3072
bead diameter 100 nm, temperature 298 K, kT 0.0257 eV
bead concentration 1.0e+12 cm^-3, viscosity 0.9 mPa s
attachment velocity 1000 nm/s, bead diffusivity 4.85e-08 cm^2/s
attachment barrier implied, rough 0.22 eV
attempt rate k 1.0e+08 cm^-2 s^-1, time unit 100 s
jammed bead density 6.987e+09 cm^-2
time to 95% of jamming: law 1.25e+04 s, simulation 1.08e+04 s
time to 97% of jamming: law 3.48e+04 s, simulation 3.41e+04 s
time to 99% of jamming: law 3.13e+05 s, simulation 3.67e+05 s
size scatter 2.0 nm: targets of this size fill near 3.4e+04 s
screening length 0.96 nm: targets of this size fill near 1.5e+05 s
GaAs surface cell 0.40 nm: targets of this size fill near 8.5e+05 s
stagnant layer 10 um: total supply delay 144 s
channel / attachment resistance, drag near wafer ignored, at h=2 nm: 3.19e-03
beads used up from 5 mm of liquid: 1.40 %
repulsion 50 kT at contact: exclusion distance x 1.038, density x 0.929
lateral diffusivity must stay below 1.2e-04 nm^2/s
checks complete
```
